**Haven ratio for dilute, noninteracting vacancies**

The program tests $D^*/D_\sigma=f=(1+t)/(1-t)$, where $D^*$ is the tracer diffusivity, $D_\sigma$ is the charge diffusivity obtained from the conductivity, and $t$ is the mean cosine between successive tracer jumps. It asserts that the wavevector formula gives $f=0$ on a chain, $1/(\pi-1)$ on a square lattice, and values between zero and one on the square and three cubic lattices. For one vacancy in a periodic 256-site fcc cell, it asserts that the tracer's drift under a force on itself alone, divided by its drift under a force on all ions, equals $f$ of that cell; both print as 0.78545. The same steady-state calculation tests the formula for a tracer with a different jump rate. A Monte Carlo run that follows every ion gives a charge correlation factor of 0.999 and a Haven ratio of 0.787, within the asserted tolerances. Further assertions check that site exclusion alone produces no net drift in a random configuration, that an interacting example does, and that an explicit sum of biased jumps reproduces the conductivity. For the worked fcc example the output gives $D_\sigma=1.431\times10^{-13}$ cm²/s and $D^*=1.118\times10^{-13}$ cm²/s, so equating them overestimates $D^*$ by 28.0%. The printed sizes of neglected effects are order-of-magnitude estimates from rough inputs: a change of 0.1 eV in the binding or Schottky energy changes the bound-pair or anion-vacancy figure, respectively, about fivefold. The bound-pair figure counts only the 12 nearest positions, and neutral cation–anion vacancy pairs, which may be more numerous, are not estimated.

## Numerical verification

```python
"""Haven ratio for dilute, noninteracting vacancies.

Result under test: D_tracer / D_sigma = f = (1+t)/(1-t) < 1, where
D_sigma = sigma*kT/(n*q^2) is the charge diffusivity from conductivity and
t is the mean cosine between successive jumps of one tracer ion:
  t = -< |S(k)|^2 / (1-lambda(k)) >_k / (z^2 d^2),
  S = sum_s s sin(k.s),  lambda = (1/z) sum_s cos(k.s).
s: jump vectors, z: their number, d: their length, w: exchange rate.
Lattice tests use w = 1, kT = 1 and half the fcc cube edge as length unit.
"""
import itertools
import numpy as np
from scipy import constants as const


def jump_vectors(dim, squared_length):
    return np.array([s for s in itertools.product((-1, 0, 1), repeat=dim)
                     if sum(x * x for x in s) == squared_length])


def mean_cosine(jumps, mesh, shift):
    """Shift 0.5: sampling of the infinite lattice; shift 0: periodic cell."""
    z, dim = jumps.shape
    axis = 2 * np.pi * (np.arange(mesh) + shift) / mesh
    k = np.stack(np.meshgrid(*[axis] * dim, indexing="ij"), -1).reshape(-1, dim)
    phase = k @ jumps.T
    gap = 1 - np.cos(phase).mean(axis=1)
    source = ((np.sin(phase) @ jumps) ** 2).sum(axis=1)
    keep = gap > 1e-12          # the uniform mode has no odd source
    d2 = (jumps[0] ** 2).sum()
    return -(source[keep] / gap[keep]).sum() / (len(k) * z**2 * d2)


def correlation_factor(jumps, mesh):
    """Combine two meshes with weights for an error ~ mesh**(-dim).

    The error on these shifted meshes falls faster than that, so the
    finer mesh alone would suffice.
    """
    weight = 2 ** jumps.shape[1]
    coarse = mean_cosine(jumps, mesh, 0.5)
    fine = mean_cosine(jumps, 2 * mesh, 0.5)
    t = (weight * fine - coarse) / (weight - 1)
    return (1 + t) / (1 - t)


fcc = jump_vectors(3, 2)
f_chain = correlation_factor(jump_vectors(1, 1), 128)
f_square = correlation_factor(jump_vectors(2, 1), 128)
f_sc = correlation_factor(jump_vectors(3, 1), 32)
f_bcc = correlation_factor(jump_vectors(3, 3), 32)
f_fcc = correlation_factor(fcc, 32)
mesh_shift = f_fcc - correlation_factor(fcc, 16)
assert abs(f_chain) < 1e-10
assert abs(f_square - 1 / (np.pi - 1)) < 2e-6
assert abs(mesh_shift) < 3e-5
assert all(0 < f < 1 for f in (f_square, f_sc, f_bcc, f_fcc))

# Exact driven steady state: one vacancy in a periodic fcc cell.
# States are vacancy positions relative to the tracer.
CELL = 8
even_sites = [v for v in itertools.product(range(CELL), repeat=3)
              if sum(v) % 2 == 0]
n_sites = len(even_sites)


def tracer_mobility(force, push_all, rate_ratio=1.0):
    states = [v for v in even_sites if v != (0, 0, 0)]
    index = {v: i for i, v in enumerate(states)}
    generator = np.zeros((len(states), len(states)))
    velocity = np.zeros(len(states))
    for v, i in index.items():
        for s in fcc:
            new = tuple(int(x) for x in (np.array(v) + s) % CELL)
            bias = np.exp(-force * s[0] / 2)   # the ion moves by -s
            if new == (0, 0, 0):               # exchange with the tracer
                rate = rate_ratio * bias
                velocity[i] -= s[0] * rate
                new = tuple(int(x) for x in s % CELL)
            else:
                rate = bias if push_all else 1.0
            generator[index[new], i] += rate
            generator[i, i] -= rate
    generator[0] = 1.0                         # normalization
    rhs = np.zeros(len(states))
    rhs[0] = 1.0
    return velocity @ np.linalg.solve(generator, rhs) / force


t_cell = mean_cosine(fcc, CELL, 0.0)
f_cell = (1 + t_cell) / (1 - t_cell)
mobility_all = tracer_mobility(1e-3, True)
mobility_one = tracer_mobility(1e-3, False)
drift_ratio = mobility_one / mobility_all
charge_mobility = 0.5 * (fcc[:, 0] ** 2).sum() / (n_sites - 1)
assert abs(mobility_all / charge_mobility - 1) < 1e-5
assert abs(drift_ratio - f_cell) < 1e-5


def tracer_factor(tau, rho):
    return rho * (1 - tau) / (1 - tau + 2 * rho * tau)


for rho in (0.5, 0.98, 2.0):
    direct = tracer_mobility(1e-3, False, rho) / mobility_all
    assert abs(direct - tracer_factor(-t_cell, rho)) < 1e-5

# Monte Carlo: follow every ion in many copies of the same cell.
rng = np.random.default_rng(7)
copies, steps, block = 400, 20000, 50
code = np.array([CELL**2, CELL, 1])
occupant = np.full((copies, CELL**3), -1)
for label, site in enumerate(even_sites[1:]):
    occupant[:, np.dot(site, code)] = label
vacancy = np.zeros((copies, 3), dtype=int)
old_code = vacancy @ code
moved = np.zeros((copies, n_sites - 1, 3), dtype=np.int32)
row = np.arange(copies)
choices = rng.integers(len(fcc), size=(steps, copies))
last_sum = np.zeros((copies, 3))
charge_squares = []
for step in range(steps):
    s = fcc[choices[step]]
    vacancy = (vacancy + s) % CELL
    new_code = vacancy @ code
    ion = occupant[row, new_code]
    occupant[row, old_code] = ion
    moved[row, ion] -= s
    old_code = new_code
    if (step + 1) % block == 0:
        total = moved.sum(axis=1)
        charge_squares.append(((total - last_sum) ** 2).sum(axis=1).mean())
        last_sum = total
mc_charge = np.mean(charge_squares) / (2 * block)
mc_tracer = (moved.astype(float) ** 2).sum() / (copies * steps * 2)
mc_haven = mc_tracer / mc_charge
# Tolerances cover sampling noise and the finite number of jumps per ion.
assert abs(mc_charge - 1) < 0.01
assert abs(mc_haven / f_cell - 1) < 0.015

# Site exclusion alone gives no drift in any configuration.
even = np.indices((CELL,) * 3).sum(axis=0) % 2 == 0
filled = (even & (rng.random((CELL,) * 3) < 0.7)).astype(float)
empty = even - filled


def neighbour(field, s):
    return np.roll(field, tuple(-s), axis=(0, 1, 2))


def total_drift(rate):
    return sum(s * (rate * filled * neighbour(empty, s)).sum() for s in fcc)


neighbours = sum(neighbour(filled, s) for s in fcc)
drift_free = np.abs(total_drift(np.ones_like(filled))).max()
drift_interacting = np.abs(total_drift(np.exp(0.2 * neighbours))).max()
assert drift_free < 1e-9 and drift_interacting > 1

# Worked example: round parameters, lightly doped rock-salt regime.
q, kB = const.e, const.k
temperature, edge_nm, barrier_eV = 700.0, 0.56, 0.70
attempt_Hz, vacancy_fraction = 5e12, 1e-6
kT = kB * temperature
kT_eV = kT / q
edge = edge_nm * 1e-9
d = edge / np.sqrt(2)
density = 4 / edge**3
w = attempt_Hz * np.exp(-barrier_eV / kT_eV)
D_v = 12 * w * d**2 / 6
sigma = density * vacancy_fraction * q**2 * D_v / kT
field = 1e4                                    # V/m
ion_dx = -fcc[:, 0] * edge / 2
current = density * vacancy_fraction * q * w * np.sum(
    ion_dx * np.exp(q * field * ion_dx / (2 * kT)))
assert abs(current / field / sigma - 1) < 1e-6
D_sigma = (current / field) * kT / (density * q**2)
assert abs(D_sigma / (vacancy_fraction * D_v) - 1) < 1e-6
D_tracer = f_fcc * D_sigma
day = 86400.0
length_sigma = np.sqrt(2 * D_sigma * day)
length_tracer = np.sqrt(2 * D_tracer * day)

# Sizes of neglected effects, from rough typical inputs.
binding_eV, schottky_eV, schottky_entropy_k = 0.4, 2.4, 9.0
permittivity, slower_tracer = 6.0, 0.98
pair_ratio = 12 * np.exp(binding_eV / kT_eV) * vacancy_fraction
schottky_product = np.exp(schottky_entropy_k - schottky_eV / kT_eV)
anion_ratio = schottky_product / vacancy_fraction**2
eps = permittivity * const.epsilon_0
debye = np.sqrt(eps * kT / (2 * density * vacancy_fraction * q**2))
bjerrum = q**2 / (4 * np.pi * eps * kT)
tau_fcc = (1 - f_fcc) / (1 + f_fcc)
tracer_change = tracer_factor(tau_fcc, slower_tracer) / f_fcc - 1
tunnelling = (const.h * attempt_Hz / kT) ** 2 / 24

print(f"f, chain: {abs(f_chain):.6f}")
print(f"f, square lattice: {f_square:.6f}")
print(f"f, simple cubic: {f_sc:.5f}")
print(f"f, bcc: {f_bcc:.5f}")
print(f"f, fcc: {f_fcc:.5f}")
print(f"mean cosine t, fcc: {-tau_fcc:.5f}")
print(f"fcc k-mesh shift of f (16/32 to 32/64): {mesh_shift:.1e}")
print(f"periodic fcc cell: {n_sites} sites, one vacancy")
print(f"f of this cell, k-sum: {f_cell:.5f}")
print(f"drift ratio, force on tracer only / on all: {drift_ratio:.5f}")
print(f"Monte Carlo charge correlation factor: {mc_charge:.3f}")
print(f"Monte Carlo Haven ratio: {mc_haven:.3f}")
print(f"net drift, exclusion only: {drift_free:.1e} (lattice units)")
print(f"net drift, interacting: {drift_interacting:.1f} (lattice units)")
print(f"temperature: {temperature:.0f} K; kT: {kT_eV:.5f} eV")
print(f"cube edge: {edge_nm:.2f} nm; jump length: {d*1e9:.4f} nm")
print(f"migration energy: {barrier_eV:.2f} eV")
print(f"attempt frequency: {attempt_Hz/1e12:.1f} THz")
print(f"vacancy fraction: {vacancy_fraction:.1e}")
print(f"ion density: {density/1e6:.3e} cm^-3")
print(f"exchange rate w: {w:.3e} s^-1")
print(f"vacancy diffusivity: {D_v*1e4:.3e} cm2/s")
print(f"test field: {field/100:.0f} V/cm")
print(f"conductivity: {sigma/100:.3e} S/cm")
print(f"D_sigma from Nernst-Einstein: {D_sigma*1e4:.3e} cm2/s")
print(f"tracer diffusivity: {D_tracer*1e4:.3e} cm2/s")
print(f"Haven ratio: {D_tracer/D_sigma:.4f}")
print(f"overestimate if D_sigma is taken as D*: {100*(1/f_fcc-1):.1f} %")
print(f"equivalent energy error kT ln(1/f): {kT_eV*np.log(1/f_fcc):.4f} eV")
print(f"one-day length sqrt(2Dt), D_sigma: {length_sigma*1e6:.3f} um")
print(f"one-day length sqrt(2Dt), tracer: {length_tracer*1e6:.3f} um")
print(f"rough pair binding energy: {binding_eV:.1f} eV")
print(f"bound pairs per free vacancy: {100*pair_ratio:.2f} %")
print(f"rough Schottky energy: {schottky_eV:.1f} eV; "
      f"entropy: {schottky_entropy_k:.0f} k")
print(f"anion vacancies per cation vacancy: {100*anion_ratio:.1f} %")
print(f"rough relative permittivity: {permittivity:.0f}")
print(f"Debye length: {debye*1e9:.1f} nm; Bjerrum length: {bjerrum*1e9:.2f} nm")
print(f"screening energy / kT: {bjerrum/(2*debye):.3f}")
print(f"D* change for tracer rate {slower_tracer:.2f} w: "
      f"{100*tracer_change:.2f} %")
print(f"tunnelling correction to w (cancels in ratio): {100*tunnelling:.2f} %")
print("PASS")
```

Output:

```
f, chain: 0.000000
f, square lattice: 0.466942
f, simple cubic: 0.65311
f, bcc: 0.72719
f, fcc: 0.78145
mean cosine t, fcc: -0.12268
fcc k-mesh shift of f (16/32 to 32/64): 5.4e-07
periodic fcc cell: 256 sites, one vacancy
f of this cell, k-sum: 0.78545
drift ratio, force on tracer only / on all: 0.78545
Monte Carlo charge correlation factor: 0.999
Monte Carlo Haven ratio: 0.787
net drift, exclusion only: 0.0e+00 (lattice units)
net drift, interacting: 7.7 (lattice units)
temperature: 700 K; kT: 0.06032 eV
cube edge: 0.56 nm; jump length: 0.3960 nm
migration energy: 0.70 eV
attempt frequency: 5.0 THz
vacancy fraction: 1.0e-06
ion density: 2.278e+22 cm^-3
exchange rate w: 4.562e+07 s^-1
vacancy diffusivity: 1.431e-07 cm2/s
test field: 100 V/cm
conductivity: 8.656e-09 S/cm
D_sigma from Nernst-Einstein: 1.431e-13 cm2/s
tracer diffusivity: 1.118e-13 cm2/s
Haven ratio: 0.7815
overestimate if D_sigma is taken as D*: 28.0 %
equivalent energy error kT ln(1/f): 0.0149 eV
one-day length sqrt(2Dt), D_sigma: 1.572 um
one-day length sqrt(2Dt), tracer: 1.390 um
rough pair binding energy: 0.4 eV
bound pairs per free vacancy: 0.91 %
rough Schottky energy: 2.4 eV; entropy: 9 k
anion vacancies per cation vacancy: 4.3 %
rough relative permittivity: 6
Debye length: 21.0 nm; Bjerrum length: 3.98 nm
screening energy / kT: 0.095
D* change for tracer rate 0.98 w: -1.57 %
tunnelling correction to w (cancels in ratio): 0.49 %
PASS
```
